## Appendix: Spin Hall response of gapped Dirac cones

**Conventions.** The electron charge is $-e$ with $e>0$. Energies are counted from the middle of the gap. The Hall conductivity is defined by $j_x=\sigma_{xy}E_y$ for a sheet current density $j_x$. The label $\tau=\pm1$ names the valley, $s=\pm1$ the spin along $z$ (up and down), and $b=\pm1$ the upper and lower band. The Pauli matrices $\sigma_x,\sigma_y,\sigma_z$ act on the two sublattices. The wave vector $\mathbf k$ is measured from the centre of each valley, and $\partial_x,\partial_y$ stand for derivatives with respect to $k_x,k_y$. The model is

$$H_{\tau s}=\hbar v(\tau k_x\sigma_x+k_y\sigma_y)+\tau s\Delta\,\sigma_z,\qquad \Delta>0 .$$

Electrons are independent, the cones extend to infinite momentum, and the two valleys are not coupled. The word *intrinsic* means the part of the current that comes from the field-induced mixing of the bands, weighted with the equilibrium occupation. The quantity sought is $S=\sigma_{xy}^{\uparrow}-\sigma_{xy}^{\downarrow}$.

### Problem 1. Bands and conserved spin

Find the energies of $H_{\tau s}$ and the size of the gap. Show that the currents of the two spins can be treated separately.

**Solution.** Write the Hamiltonian of one cone as $H=\mathbf d\cdot\boldsymbol\sigma$ with

$$\mathbf d=(\tau\hbar vk_x,\ \hbar vk_y,\ m),\qquad m=\tau s\Delta .$$

Different Pauli matrices anticommute and each squares to one, so the mixed terms in $H^2$ cancel:

$$H^2=|\mathbf d|^2=\hbar^2v^2k^2+m^2 .$$

Since $H$ has zero trace, its two eigenvalues are opposite:

$$E_b=b\,\varepsilon,\qquad \varepsilon=\sqrt{\hbar^2v^2k^2+\Delta^2}.$$

All four cones have the same bands. The smallest distance between the bands lies at $k=0$ and equals $2\Delta$. The mass $\Delta$ is therefore half the gap.

The spin operator $s_z$ enters $H$ as a factor of the mass term and through no other spin component. It commutes with $H$, so no term turns one spin into the other. The spin-up and spin-down electrons form two independent systems, and each has its own Hall conductivity.

### Problem 2. The transverse velocity caused by a field

A uniform field $E_y$ is switched on slowly compared with $\hbar/2\varepsilon$. Find the velocity along $x$ that an electron in band $b$ acquires to first order in the field, and from it the intrinsic Hall conductivity of a two-band system $H=\mathbf d(\mathbf k)\cdot\boldsymbol\sigma$ with bands $\pm\varepsilon$.

**Solution.** The field changes the wave vector at the rate $\dot k_y=-eE_y/\hbar$, so $\mathbf d$ turns in time. Let $\mathbf n=\langle\boldsymbol\sigma\rangle$ be the pseudospin of the electron. The commutators of the Pauli matrices give its equation of motion,

$$\hbar\,\dot{\mathbf n}=2\,\mathbf d\times\mathbf n .$$

Without a field, $\mathbf n=b\,\hat{\mathbf d}$ with $\hat{\mathbf d}=\mathbf d/\varepsilon$. With the field, set $\mathbf n=b\,\hat{\mathbf d}+\delta\mathbf n$. The length of $\mathbf n$ stays one, so $\delta\mathbf n$ is perpendicular to $\hat{\mathbf d}$ in first order. The slow switching excites no free precession, and the time derivative of $\delta\mathbf n$ is of second order in the field. What remains is

$$\hbar b\,\partial_t\hat{\mathbf d}=2\,\mathbf d\times\delta\mathbf n .$$

For a vector $\mathbf w$ perpendicular to $\hat{\mathbf d}$ one has $\hat{\mathbf d}\times(\hat{\mathbf d}\times\mathbf w)=-\mathbf w$. This solves the equation:

$$\delta\mathbf n=-\frac{\hbar b}{2\varepsilon}\,\hat{\mathbf d}\times\partial_t\hat{\mathbf d}
=-\frac{\hbar b}{2\varepsilon}\,\dot k_y\;\hat{\mathbf d}\times\partial_y\hat{\mathbf d}.$$

The velocity operator is $\hbar^{-1}\partial_xH$, with expectation value $\hbar^{-1}\partial_x\mathbf d\cdot\mathbf n$. The term with $b\,\hat{\mathbf d}$ is the group velocity. The term with $\delta\mathbf n$ is the additional velocity

$$v_x^{\rm an}=\frac1\hbar\,\partial_x\mathbf d\cdot\delta\mathbf n=\frac b2\,B\,\dot k_y,\qquad
B=\hat{\mathbf d}\cdot(\partial_x\hat{\mathbf d}\times\partial_y\hat{\mathbf d}).$$

Here the part of $\partial_x\mathbf d$ along $\hat{\mathbf d}$ drops out, the rest is $\varepsilon\,\partial_x\hat{\mathbf d}$, and exchanging two vectors in the triple product reverses its sign.

The current density follows by multiplying with $-e$ and summing over occupied states. With $\dot k_y=-eE_y/\hbar$ the two minus signs cancel, and

$$\sigma_{xy}=\frac{e^2}{2\hbar}\int\!\frac{d^2k}{(2\pi)^2}\,B(\mathbf k)\,\bigl[f(\varepsilon)-f(-\varepsilon)\bigr],$$

where $f$ is the Fermi function. The two bands enter with opposite signs. A wave vector at which both bands are filled, or both empty, contributes nothing.

### Problem 3. One cone

Evaluate the Hall conductivity of a single cone of valley $\tau$ and mass $m$ of either sign. Give the result at zero temperature for every position of the Fermi level $E_F$.

**Solution.** The derivatives of $\mathbf d$ are $\partial_x\mathbf d=(\tau\hbar v,0,0)$ and $\partial_y\mathbf d=(0,\hbar v,0)$. Their cross product is $\tau\hbar^2v^2\,\hat{\mathbf z}$. Derivatives of the length of $\mathbf d$ add vectors parallel to $\mathbf d$, which vanish in the triple product. Hence

$$B=\frac{\mathbf d\cdot(\partial_x\mathbf d\times\partial_y\mathbf d)}{\varepsilon^3}=\frac{\tau m\,\hbar^2v^2}{\varepsilon^3}.$$

The integrand depends on $k$ alone, so $d^2k=2\pi k\,dk$. From $\varepsilon^2=\hbar^2v^2k^2+m^2$ follows $\hbar^2v^2\,k\,dk=\varepsilon\,d\varepsilon$. With $h=2\pi\hbar$,

$$\sigma_{xy}^{(\tau,m)}=-\frac{e^2}{2h}\,\tau m\int_{|m|}^{\infty}\frac{d\varepsilon}{\varepsilon^2}\,\bigl[f(-\varepsilon)-f(\varepsilon)\bigr].$$

At zero temperature the bracket takes two values. It is one when the lower state is filled and the upper one empty, which requires $\varepsilon>|E_F|$. It is zero for $\varepsilon<|E_F|$: with the Fermi level in the upper band both states are filled, and with the Fermi level in the lower band both are empty. The integral then starts at the larger of $|m|$ and $|E_F|$, and

$$\sigma_{xy}^{(\tau,m)}=-\frac{e^2}{2h}\,\frac{\tau m}{\max(|m|,|E_F|)} .$$

In the gap this is half a conductance quantum $e^2/h$, with a sign set by the product of valley and mass. In the metallic range the states near the bottom of the cone, where $B$ is largest in magnitude, no longer contribute. The magnitude falls as $1/|E_F|$, equally for electron and hole doping.

### Problem 4. Two valleys and two spins

Insert the mass $m=\tau s\Delta$ and add the cones. Find the charge Hall conductivity and the spin difference $S$.

**Solution.** The product that fixes the sign of a cone is

$$\tau m=\tau^2s\Delta=s\Delta .$$

The valley label has dropped out. The two valleys of one spin therefore add:

$$\sigma_{xy}^{s}=-s\,\frac{e^2}{h}\,\frac{\Delta}{\max(\Delta,|E_F|)} .$$

The sum over both spins vanishes, so there is no charge Hall current. The difference is

$$S=-\frac{2e^2}{h}\,\frac{\Delta}{\max(\Delta,|E_F|)},$$

which in the two ranges reads

$$|S|=\frac{2e^2}{h}\quad(|E_F|\le\Delta),\qquad
|S|=\frac{2e^2}{h}\,\frac{\Delta}{|E_F|}\quad(|E_F|\ge\Delta).$$

The expressions meet at the band edges. The plateau has the value 7.75 × 10⁻⁵ S and contains neither the velocity nor the size of the mass.

The matching spin current follows from the same difference. An electron of spin $s$ carries the angular momentum $s\hbar/2$ and the charge $-e$. The flow of $z$ angular momentum along $x$, per unit length of the line it crosses, is

$$J_s=\sum_s\frac{s\hbar}{2}\,\frac{\sigma_{xy}^{s}E_y}{-e}=-\frac{\hbar}{2e}\,S\,E_y .$$

On the plateau this becomes $J_s=eE_y/2\pi$. Planck's constant has cancelled.

### Problem 5. A competing sublattice potential

Let the two sublattices differ in energy, which adds the term $U\sigma_z$ with the same $U$ for all cones. Find $S$ in the common gap and for a Fermi level beyond all band edges.

**Solution.** The mass is now $m=\tau s\Delta+U$. It depends on the product $\eta=\tau s=\pm1$, and each value of $\eta$ occurs in two cones. In the difference $S$ a cone of spin $s$ has the weight $s$, so its contribution is proportional to $s\tau m=\eta m$. For a Fermi level in the gap of all cones,

$$S=-\frac{e^2}{h}\bigl[\operatorname{sgn}(\Delta+U)+\operatorname{sgn}(\Delta-U)\bigr].$$

For $|U|<\Delta$ both signs are positive and the plateau keeps its full value $-2e^2/h$. For $|U|>\Delta$ the signs are opposite and $S=0$. Between the two cases the smallest gap, $2\bigl|\Delta-|U|\bigr|$, closes at $|U|=\Delta$. A gap by itself does not produce the spin Hall plateau; the mass has to change sign with the product of valley and spin.

For $|E_F|>\Delta+|U|$ every cone is metallic, and Problem 3 gives

$$S=-\frac{e^2}{h}\,\frac{(\Delta+U)+(\Delta-U)}{|E_F|}=-\frac{2e^2}{h}\,\frac{\Delta}{|E_F|} .$$

The potential cancels. At a fixed Fermi energy in this range the metallic decay measures the spin-conserving mass, also when $|U|>\Delta$ has removed the plateau.

### Problem 6. Doping and temperature as variables

Return to $U=0$. (a) Express the zero-temperature result through the sheet density $n$ of added electrons or holes. (b) Find the reduction of the plateau at temperature $T$ in a neutral sheet. (c) Give a temperature below which the relative reduction is certain to stay under a chosen value $\eta_0$.

**Solution.** (a) Four cones are filled up to $k_F$, each with $\pi k_F^2/(2\pi)^2$ states per area. Their sum is $n=k_F^2/\pi$, so

$$E_F^2=\Delta^2+\pi\hbar^2v^2n .$$

With this Fermi energy the result of Problem 4 becomes

$$|S|=\frac{2e^2}{h}\,\frac{1}{\sqrt{1+n/n_0}},\qquad n_0=\frac{\Delta^2}{\pi\hbar^2v^2}.$$

The response has fallen to half of the plateau when $1+n/n_0=4$, that is at $n_{1/2}=3n_0$. For $n\gg n_0$ it falls as $n^{-1/2}$. Since $n_0$ grows as $\Delta^2$, twice the gap tolerates four times the density.

(b) The bands are symmetric about zero energy, so the chemical potential $\mu$ of a neutral sheet is zero at every temperature. The finite-temperature integral of Problem 3 applies to each cone, and the sum over cones is the same as before. For general $\mu$,

$$g\equiv\frac{|S|}{2e^2/h}=\Delta\int_\Delta^\infty\frac{d\varepsilon}{\varepsilon^2}\;\frac12\left[\tanh\frac{\varepsilon+\mu}{2k_BT}+\tanh\frac{\varepsilon-\mu}{2k_BT}\right].$$

This uses $f(E)=\tfrac12[1-\tanh((E-\mu)/2k_BT)]$. For $\mu=0$ the substitution $u=\Delta/\varepsilon$ leaves a function of the single ratio $a=\Delta/k_BT$:

$$g(a)=\int_0^1\tanh\!\left(\frac{a}{2u}\right)du .$$

(c) With $y=1/u$ and $1-\tanh(ay/2)=2/(e^{ay}+1)$ the reduction is

$$1-g=2\int_1^\infty\frac{dy}{y^2\,(e^{ay}+1)}<2\int_1^\infty e^{-ay}\,dy=\frac{2e^{-a}}{a}.$$

The bound decreases with growing $a$. It equals $\eta_0$ when $a\,e^{a}=2/\eta_0$, which is solved by the Lambert function $W$, the inverse of $a\mapsto a\,e^a$ for $a>0$. The reduction therefore stays below $\eta_0$ for

$$k_BT\le\frac{\Delta}{W(2/\eta_0)} .$$

### Problem 7. A germanene channel beside a magnetic element

A sheet of germanene is modelled by the four cones above, with an assumed gap of 40 meV, an assumed velocity of 5 × 10⁵ m/s and $U=0$. It serves as a source of spin for a magnetic element at its edge. Find (a) the spin Hall conductivity at the sheet densities 10¹¹, 3 × 10¹¹ and 10¹² cm$^{-2}$ at zero temperature, (b) its value in the neutral sheet at 77 K and 300 K, and (c) the torque per edge length in a field of 10⁴ V/m. All results are those of the model.

**Solution.** (a) The mass is half the gap, $\Delta=$ 20 meV. The density scale is $n_0=$ 1.18 × 10¹¹ cm$^{-2}$. The formulas of Problem 6 give:

| $n$ (cm$^{-2}$) | $E_F$ (meV) | $\Delta/E_F$ | magnitude of $S$ (S) |
|---|---|---|---|
| 0 | in the gap | 1 | 7.75 × 10⁻⁵ |
| 10¹¹ | 27.2 | 0.735 | 5.70 × 10⁻⁵ |
| 3 × 10¹¹ | 37.7 | 0.531 | 4.11 × 10⁻⁵ |
| 10¹² | 61.7 | 0.324 | 2.51 × 10⁻⁵ |

Half of the plateau is reached at $n_{1/2}=$ 3.53 × 10¹¹ cm$^{-2}$. A gate that moves the density from zero to this value switches the intrinsic spin Hall conductivity by a factor of two. Electrons and holes act alike, so the response is symmetric about neutrality.

(b) At 77 K the ratio $a=\Delta/k_BT$ is 3.01, and the neutral sheet keeps the fraction $g=$ 0.980 of the plateau. At 300 K the ratio is 0.774 and the fraction is $g=$ 0.683. Thermally excited electrons and holes cancel part of the contribution of the filled lower band, although the Fermi level stays in the middle of the gap.

For a relative reduction below $\eta_0=$ 0.01, part (c) of Problem 6 gives the sufficient condition $T\le$ 59.1 K. Conversely, the same condition is met at 300 K by a gap of 203 meV, which exceeds the assumed gap.

(c) First the premise of linear response is checked. From Problem 2, $|\delta\mathbf n|=\hbar|\partial_t\hat{\mathbf d}|/2\varepsilon$. The field changes $\mathbf d$ at the rate $veE_y$, so $|\partial_t\hat{\mathbf d}|\le veE_y/\varepsilon$. With $\varepsilon\ge\Delta$,

$$|\delta\mathbf n|\le\frac{\hbar v\,eE_y}{2\Delta^2}=\text{ }$$ 0.00411.

The admixture is small compared with one, as the first-order solution requires.

On the zero-temperature plateau the spin current is $J_s=eE_y/2\pi=$ 2.55 × 10⁻¹⁶ J/m. In the neutral sheet at 300 K it is $g\,J_s=$ 1.74 × 10⁻¹⁶ J/m. The unit J/m is that of a torque per length.

Let the magnetisation of the element lie in the plane of the sheet, and let the element absorb the whole bulk spin current that arrives at the edge. The arriving angular momentum points along $z$ and is perpendicular to the magnetisation. By conservation of angular momentum, its rate of arrival is the torque on the element. Under these premises the torque per edge length equals the values of $J_s$ just given. It reverses with the field. At zero temperature and fixed field it is constant for $|E_F|\le\Delta$ and decreases as $\Delta/|E_F|$ once the Fermi level has entered either band.